# Exceptional Point of Two Counter-Rotating, Thermally Coupled Rings: a program that tests the result

```python
# Result under test: two equal rings moving at +v and -v and exchanging heat
# at rate h have, for wavenumber k, the frequencies
#     omega = -i (D k^2 + h) +/- sqrt(k^2 v^2 - h^2),
# with an exceptional point (EP) at h = k v. Below that speed the temperature
# modes decay in place, above it they drift.
# D: diffusivity, R: mean radius, k = n/R, b: ring thickness, d: film thickness,
# h = film conductivity / (ring heat capacity per volume * b * d).
# Temperatures vary as exp(i k x - i omega t); growth rate = -i omega.
# SI units inside the program. Material data are rough typical values.
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq

radius, thick, film, width = 0.100, 5e-3, 0.2e-3, 10e-3
cond_ring, cap_ring = 240.0, 2700.0 * 900.0       # aluminium
cond_film, cap_film = 0.15, 970.0 * 1500.0        # silicone oil
viscosity, air_coeff = 1.0, 10.0                  # Pa s, W/(m^2 K)
diff = cond_ring / cap_ring
k1 = 1 / radius
h = cond_film / (cap_ring * thick * film)
v_ep = h / k1
axial = diff * k1**2
LOW, HIGH = 0.6, 3.0                              # speeds in units of v_ep

# ---- two rings in real space (trigonometric collocation, odd point number)
N = 21
theta = 2 * np.pi * np.arange(N) / N
j = np.arange(N)
delta = j[:, None] - j[None, :]
half_sine = np.sin(np.pi * delta / N)
np.fill_diagonal(half_sine, 1.0)
deriv = 0.5 * (-1.0) ** delta / half_sine
np.fill_diagonal(deriv, 0.0)


def ring_operator(v1, v2):
    eye = np.eye(N)
    conduction = diff / radius**2 * deriv @ deriv - h * eye
    return np.block([[conduction - v1 / radius * deriv, h * eye],
                     [h * eye, conduction - v2 / radius * deriv]])


def growth_rates(n, v):
    root = np.sqrt(complex(h**2 - (n * k1 * v) ** 2))
    return [-(diff * (n * k1) ** 2 + h) + sign * root for sign in (1, -1)]


# Whole spectrum: every predicted rate is found and no other rate occurs.
for ratio in (LOW, HIGH):
    v = ratio * v_ep
    found = np.linalg.eigvals(ring_operator(v, -v))
    predicted = np.array([g for n in range(N // 2 + 1)
                          for g in growth_rates(n, v)])
    distance = abs(found[:, None] - predicted[None, :])
    assert distance.min(axis=0).max() < 1e-8
    assert distance.min(axis=1).max() < 1e-8

# Unequal speeds: the otherwise stationary mode drifts at the mean speed.
found = np.linalg.eigvals(ring_operator(0.7 * v_ep, -0.5 * v_ep))
expected = growth_rates(1, 0.6 * v_ep)[0] - 1j * k1 * 0.1 * v_ep
assert abs(found - expected).min() < 1e-8


# ---- symmetry and coalescence of the two-ring matrix
def two_ring_matrix(v1, v2, loss1=0.0):
    return np.array([[k1 * v1 - 1j * (axial + h + loss1), 1j * h],
                     [1j * h, k1 * v2 - 1j * (axial + h)]])


swap = np.array([[0, 1], [1, 0]])


def symmetry_defect(matrix):
    return abs(swap @ matrix.conj() @ swap + matrix).max()


assert symmetry_defect(two_ring_matrix(v_ep, -v_ep)) < 1e-14
assert symmetry_defect(two_ring_matrix(v_ep, -0.9 * v_ep)) > 1e-3
overlaps = {}
for ratio in (LOW, 1.0, HIGH):
    _, vec = np.linalg.eig(two_ring_matrix(ratio * v_ep, -ratio * v_ep))
    overlaps[ratio] = abs(np.vdot(vec[:, 0], vec[:, 1]))
    assert abs(overlaps[ratio] - min(ratio, 1 / ratio)) < 1e-6

# ---- motion of hot spots in the real-space rings
spot = np.exp(4 * (np.cos(theta) - 1))
spot = spot - spot.mean()
both_hot = np.concatenate([spot, spot])


def fundamental(profile):
    return np.sum(profile * np.exp(-1j * theta))


def predicted_angle(ratio, t):
    w = ratio * h
    s = np.sqrt(complex(h**2 - w**2))
    shape = t if abs(s * t) < 1e-6 else (np.sinh(s * t) / s).real
    return np.arctan2(w * shape, np.cosh(s * t).real + h * shape)


times = (10.0, 30.0, 60.0)
angles = {}
for ratio in (LOW, 1.0, HIGH):
    operator = ring_operator(ratio * v_ep, -ratio * v_ep)
    for t in times:
        state = expm(operator * t) @ both_hot
        angle1 = -np.angle(fundamental(state[:N]))
        angle2 = -np.angle(fundamental(state[N:]))
        target = predicted_angle(ratio, t)
        assert abs(np.exp(1j * angle1) - np.exp(1j * target)) < 1e-6
        assert abs(np.exp(1j * angle2) - np.exp(-1j * target)) < 1e-6
        angles[ratio, t] = np.degrees(angle1) % 360

# Position of the true maximum of the full profile, on a fine angular grid.
orders = np.arange(-(N // 2), N // 2 + 1)
fine = 2 * np.pi * np.arange(1440) / 1440
interpolate = (np.exp(1j * np.outer(fine, orders))
               @ np.exp(-1j * np.outer(orders, theta)) / N).real


def hottest(profile):
    return fine[np.argmax(interpolate @ profile)]


def follow(ratio, step, count):
    advance = expm(ring_operator(ratio * v_ep, -ratio * v_ep) * step)
    state, track = both_hot.copy(), []
    for _ in range(count):
        state = advance @ state
        state = state - state.mean()
        track.append((hottest(state[:N]), hottest(state[N:])))
    return np.unwrap(np.array(track), axis=0)


phase_lag = np.arcsin(LOW)
track_low = follow(LOW, 2.0, 200)
late = track_low[150:]
assert np.ptp(late, axis=0).max() < 0.01
rest_angle = (late[-1, 0] + np.pi) % (2 * np.pi) - np.pi
rest_angle2 = (late[-1, 1] + np.pi) % (2 * np.pi) - np.pi
assert abs(rest_angle - phase_lag / 2) < 0.01
assert abs(rest_angle2 + phase_lag / 2) < 0.01

drift = np.sqrt((HIGH * h) ** 2 - h**2)           # rad/s, fundamental
turn_time = 2 * np.pi / drift
track_high = follow(HIGH, turn_time / 200, 2001)
travel = track_high[2000] - track_high[1600]      # two predicted turns
assert abs(travel[0] - 4 * np.pi) < 0.02
assert abs(travel[1] + 4 * np.pi) < 0.02

operator = ring_operator(HIGH * v_ep, -HIGH * v_ep)
after_turn = expm(operator * turn_time) @ both_hot
survival = abs(fundamental(after_turn[:N]) / fundamental(spot))
assert abs(survival / np.exp(-(axial + h) * turn_time) - 1) < 1e-6

# Only ring 1 heated: ring 2 stays mirror symmetric, its fundamental flips sign.
one_hot = np.concatenate([spot, np.zeros(N)])
signs = []
for part in (0.25, 0.75):
    state = expm(operator * part * turn_time) @ one_hot
    ring1, ring2 = state[:N], state[N:]
    assert abs(ring2 - ring2[(-j) % N]).max() < 1e-9 * abs(ring2).max()
    assert abs(ring1 - ring1[(-j) % N]).max() > 0.1 * abs(ring1).max()
    signs.append(np.sign(fundamental(ring2).real))
assert signs == [1.0, -1.0]


# ---- layered model: rings and sheared film resolved through the thickness
def layered_rates(v, storage=1.0, cells=20):
    dz = np.repeat([thick, film, thick], cells) / cells
    cond = np.repeat([cond_ring, cond_film, cond_ring], cells)
    cap = np.repeat([cap_ring, storage * cap_film, cap_ring], cells)
    shear = 1 - 2 * (np.arange(cells) + 0.5) / cells
    speed = v * np.concatenate([np.ones(cells), shear, -np.ones(cells)])
    link = 1 / (dz[:-1] / (2 * cond[:-1]) + dz[1:] / (2 * cond[1:]))
    flow = np.diag(link, 1) + np.diag(link, -1)
    flow = flow - np.diag(flow.sum(axis=1))
    matrix = flow / (cap * dz)[:, None] + np.diag(
        -cond * k1**2 / cap - 1j * k1 * speed)
    rates = np.linalg.eigvals(matrix)
    return rates[np.argsort(-rates.real)][:2]


def layered_ep(storage):
    def gap_squared(v):
        first, second = layered_rates(v, storage)
        return ((first - second) ** 2).real
    return brentq(gap_squared, 0.8 * v_ep, 1.2 * v_ep, xtol=1e-10)


ep_full, ep_no_storage = layered_ep(1.0), layered_ep(0.01)
h_series = 1 / (cap_ring * thick
                * (film / cond_film + 2 * thick / (3 * cond_ring)))
storage_ratio = cap_film * film / (cap_ring * thick)
assert abs(ep_no_storage * k1 / h_series - 1) < 3e-4
assert abs(ep_full - ep_no_storage) / v_ep < 0.1 * storage_ratio
full_low = layered_rates(LOW * v_ep)
full_high = layered_rates(HIGH * v_ep)
slow, fast = [-g.real for g in growth_rates(1, LOW * v_ep)]
assert abs(full_low.imag).max() < 1e-8
assert abs(-full_low[0].real / slow - 1) < 0.05
assert abs(abs(full_high[0].imag) / drift - 1) < 0.05
assert abs(-full_high[0].real / (axial + h) - 1) < 0.05

# ---- remaining neglected effects
air_rate = air_coeff / (cap_ring * thick)
one_sided = np.linalg.eigvals(two_ring_matrix(v_ep, -v_ep, air_rate))
residual_ep = abs(one_sided.real).max()
assert abs(residual_ep / np.sqrt(air_rate * h / 2) - 1) < 0.05
residual_low = abs(np.linalg.eigvals(
    two_ring_matrix(LOW * v_ep, -LOW * v_ep, air_rate)).real).max()
shear_heating = (viscosity * (2 * HIGH * v_ep) ** 2 / film
                 / (2 * cap_ring * thick))
r_in, r_out = radius - width / 2, radius + width / 2
curvature = radius**2 * 2 * np.log(r_out / r_in) / (r_out**2 - r_in**2) - 1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Mean radius", radius * 1e3, "mm")
show("Ring thickness", thick * 1e3, "mm")
show("Ring radial width", width * 1e3, "mm")
show("Film thickness", film * 1e3, "mm")
show("Ring conductivity (rough)", cond_ring, "W/(m K)")
show("Ring heat capacity (rough)", cap_ring / 1e6, "MJ/(m^3 K)")
show("Film conductivity (rough)", cond_film, "W/(m K)")
show("Film heat capacity (rough)", cap_film / 1e6, "MJ/(m^3 K)")
show("Film viscosity (rough)", viscosity, "Pa s")
show("Air loss coefficient (rough)", air_coeff, "W/(m^2 K)")
show("Ring diffusivity", diff * 1e6, "mm^2/s")
show("Wavenumber n=1", k1 / 1e3, "1/mm")
show("Exchange rate h", h, "1/s")
show("Axial conduction rate D k^2", axial, "1/s")
show("EP speed n=1", v_ep * 1e3, "mm/s")
show("EP rotation n=1", h * 60 / (2 * np.pi), "rpm")
show("EP speed n=2", v_ep * 1e3 / 2, "mm/s")
show("Decay rate at EP", axial + h, "1/s")
show("Low speed (0.6 EP)", LOW * v_ep * 1e3, "mm/s")
show("Low speed, slow decay rate", slow, "1/s")
show("Low speed, fast decay rate", fast, "1/s")
show("Low speed, offset between rings", np.degrees(phase_lag), "deg")
show("Low speed, ring 1 rest angle, simulated",
     np.degrees(rest_angle), "deg", 3)
show("High speed (3 EP)", HIGH * v_ep * 1e3, "mm/s")
show("High speed, angular drift", drift, "rad/s")
show("High speed, pattern speed", drift * radius * 1e3, "mm/s")
show("High speed, time per turn", turn_time, "s")
show("High speed, amplitude left after a turn", survival, "", 3)
for ratio in (LOW, 1.0, HIGH):
    show(f"Eigenvector overlap at {ratio:g} EP", overlaps[ratio])
for ratio in (LOW, 1.0, HIGH):
    row = ", ".join(f"{angles[ratio, t]:.1f}" for t in times)
    print(f"Ring 1 fundamental angle at {ratio:g} EP, t=10,30,60 s: {row} deg")
show("Layered model EP speed", ep_full * 1e3, "mm/s")
show("Layered EP shift", 100 * (ep_full / v_ep - 1), "%", 3)
show("Same, film storage cut to 1/100",
     100 * (ep_no_storage / v_ep - 1), "%", 3)
show("Series-resistance shift of h", 100 * (h_series / h - 1), "%", 3)
show("Film/ring heat capacity ratio", 100 * storage_ratio, "%", 3)
show("Layered slow decay rate, low speed", -full_low[0].real, "1/s")
show("Layered drift, high speed", abs(full_high[0].imag), "rad/s")
show("Layered decay rate, high speed", -full_high[0].real, "1/s")
show("Air loss rate, outer face only", air_rate, "1/s", 3)
show("One-sided loss, drift at EP", residual_ep, "rad/s", 3)
show("One-sided loss, drift at 0.6 EP", residual_low, "rad/s", 3)
show("Shear heating at high speed", shear_heating, "K/s", 3)
show("Curvature change of D k^2", 100 * curvature, "%", 2)
print("OK")
```

Running it gives:

```
Mean radius: 100 mm
Ring thickness: 5 mm
Ring radial width: 10 mm
Film thickness: 0.2 mm
Ring conductivity (rough): 240 W/(m K)
Ring heat capacity (rough): 2.43 MJ/(m^3 K)
Film conductivity (rough): 0.15 W/(m K)
Film heat capacity (rough): 1.455 MJ/(m^3 K)
Film viscosity (rough): 1 Pa s
Air loss coefficient (rough): 10 W/(m^2 K)
Ring diffusivity: 98.77 mm^2/s
Wavenumber n=1: 0.01 1/mm
Exchange rate h: 0.06173 1/s
Axial conduction rate D k^2: 0.009877 1/s
EP speed n=1: 6.173 mm/s
EP rotation n=1: 0.5895 rpm
EP speed n=2: 3.086 mm/s
Decay rate at EP: 0.0716 1/s
Low speed (0.6 EP): 3.704 mm/s
Low speed, slow decay rate: 0.02222 1/s
Low speed, fast decay rate: 0.121 1/s
Low speed, offset between rings: 36.87 deg
Low speed, ring 1 rest angle, simulated: 18.5 deg
High speed (3 EP): 18.52 mm/s
High speed, angular drift: 0.1746 rad/s
High speed, pattern speed: 17.46 mm/s
High speed, time per turn: 35.99 s
High speed, amplitude left after a turn: 0.076
Eigenvector overlap at 0.6 EP: 0.6
Eigenvector overlap at 1 EP: 1
Eigenvector overlap at 3 EP: 0.3333
Ring 1 fundamental angle at 0.6 EP, t=10,30,60 s: 12.3, 17.6, 18.4 deg
Ring 1 fundamental angle at 1 EP, t=10,30,60 s: 20.9, 33.0, 38.2 deg
Ring 1 fundamental angle at 3 EP, t=10,30,60 s: 80.5, 282.0, 228.9 deg
Layered model EP speed: 6.113 mm/s
Layered EP shift: -0.962 %
Same, film storage cut to 1/100: -1.03 %
Series-resistance shift of h: -1.03 %
Film/ring heat capacity ratio: 2.4 %
Layered slow decay rate, low speed: 0.02221 1/s
Layered drift, high speed: 0.1741 rad/s
Layered decay rate, high speed: 0.07066 1/s
Air loss rate, outer face only: 0.000823 1/s
One-sided loss, drift at EP: 0.00503 rad/s
One-sided loss, drift at 0.6 EP: 0.000309 rad/s
Shear heating at high speed: 0.000282 K/s
Curvature change of D k^2: 0.083 %
OK
```
